# Lead couplings from the height and width of a transmission resonance: verification in Python

```python
# Result under test: a single-level wide-band resonance of peak height T0 and
# full width at half maximum w has the two lead couplings
#     (w/2) * (1 + sqrt(1-T0))  and  (w/2) * (1 - sqrt(1-T0)),
# but the transmission cannot tell which coupling belongs to which lead.
# Couplings are energy widths: coupling/hbar = escape rate into that lead.
# Tests use wave matching on two semi-infinite chains joined by one site.
# All energies are in micro-eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HOP = 1.0e6      # hopping inside each lead chain (1 eV), far above any width
LEVEL = 7.0      # level energy in the chain tests


def recover(height, width):
    root = np.sqrt(max(0.0, 1.0 - height))
    return width / 2 * (1 + root), width / 2 * (1 - root)


def scatter(energy, coup_left, coup_right):
    """Wave of unit amplitude from the left; returns T and |psi_level|^2."""
    energy = np.atleast_1d(np.asarray(energy, dtype=float))
    v_left = np.sqrt(coup_left * HOP / 2)
    v_right = np.sqrt(coup_right * HOP / 2)
    phase = np.exp(1j * np.arccos(-energy / (2 * HOP)))
    mat = np.zeros((energy.size, 3, 3), dtype=complex)
    rhs = np.zeros((energy.size, 3, 1), dtype=complex)
    # unknowns: reflected amplitude, level amplitude, transmitted amplitude
    mat[:, 0, 0] = energy * phase + HOP * phase**2
    mat[:, 0, 1] = v_left
    rhs[:, 0, 0] = -(energy / phase + HOP / phase**2)
    mat[:, 1, 0] = v_left * phase
    mat[:, 1, 1] = energy - LEVEL
    mat[:, 1, 2] = v_right * phase
    rhs[:, 1, 0] = -v_left / phase
    mat[:, 2, 1] = v_right
    mat[:, 2, 2] = energy * phase + HOP * phase**2
    sol = np.linalg.solve(mat, rhs)[:, :, 0]
    return np.abs(sol[:, 2])**2, np.abs(sol[:, 1])**2


def measure(curve, centre, span):
    """Peak height and full width at half maximum of a numerical curve."""
    best = minimize_scalar(lambda e: -curve(e), method="bounded",
                           bounds=(centre - span, centre + span),
                           options={"xatol": 1e-5})
    height = -best.fun
    right = brentq(lambda e: curve(e) - height / 2, best.x, best.x + 5 * span)
    left = brentq(lambda e: curve(e) - height / 2, best.x - 5 * span, best.x)
    return height, right - left


def filled_from_left(coup_left, coup_right):
    """Level occupation when only left-incoming states are filled."""
    half = (coup_left + coup_right) / 2
    limit = np.arctan(1.9 * HOP / half)
    angle = np.linspace(-limit, limit, 4001)
    energy = LEVEL + half * np.tan(angle)
    weight = scatter(energy, coup_left, coup_right)[1]
    speed = 2 * HOP * np.sqrt(1 - (energy / (2 * HOP))**2)
    jac = half / np.cos(angle)**2
    return trapezoid(weight / (2 * np.pi * speed) * jac, angle)


# Definition of the coupling: spectral sum over a long finite chain
sites = 1500
lev, vec = eigh_tridiagonal(np.zeros(sites), -HOP * np.ones(sites - 1))
smear = 0.02 * HOP
v_squared = 40.0 * HOP / 2
spectral = 2 * np.sum(v_squared * vec[0]**2 * smear / (lev**2 + smear**2))
# smearing of 0.02 hopping lowers the sum by about one percent
assert abs(spectral / 40.0 - 1) < 0.02

# Recovery from measured peaks, and the Lorentzian away from the peak
for c_left, c_right in [(40, 10), (10, 40), (30, 3), (20, 20)]:
    peak, width = measure(lambda e: scatter(e, c_left, c_right)[0][0],
                          LEVEL, c_left + c_right)
    big, small = recover(peak, width)
    assert abs(big - max(c_left, c_right)) < 0.01
    assert abs(small - min(c_left, c_right)) < 0.01
    grid = LEVEL + np.linspace(-250, 250, 301)
    lorentz = c_left * c_right / ((grid - LEVEL)**2
                                + (c_left + c_right)**2 / 4)
    assert np.allclose(scatter(grid, c_left, c_right)[0], lorentz,
                       rtol=2e-3, atol=1e-6)

# Worked example: chosen data
T0, w = 0.64, 50.0
big, small = recover(T0, w)
grid = LEVEL + np.linspace(-5 * w, 5 * w, 1001)
curve_a = scatter(grid, big, small)[0]
curve_b = scatter(grid, small, big)[0]
swap_diff = np.max(np.abs(curve_a - curve_b))
assert swap_diff < 1e-8
# control: same width but a different pair is distinguishable
assert np.max(np.abs(curve_a - scatter(grid, w / 2, w / 2)[0])) > 0.3
occ_a = filled_from_left(big, small)
occ_b = filled_from_left(small, big)
assert abs(occ_a - big / w) < 1e-3 and abs(occ_b - small / w) < 1e-3

# Error propagation, from roots of the sum-and-product quadratic
d_height = 0.01
roots_hi = np.roots([1, -w, (T0 + d_height / 2) * w**2 / 4])
roots_lo = np.roots([1, -w, (T0 - d_height / 2) * w**2 / 4])
shift = abs(max(roots_hi) - max(roots_lo))
assert abs(shift / (w * d_height / (4 * np.sqrt(1 - T0))) - 1) < 1e-3

# Neglected effects for the example's own numbers
temp_K, field_T, g_hole, bias_uV = 0.020, 10.0, 1.0, 5.0
barrier_eV, mass_ratio, dist_nm, repulsion_meV = 0.045, 0.3, 6.0, 40.0
kT = const.k * temp_K / const.e * 1e6


def line(e):
    return T0 / (1 + (2 * e / w)**2)


x = np.linspace(-40, 40, 4001)
kernel = 1 / (4 * np.cosh(x / 2)**2)
hot_peak, hot_width = measure(
    lambda mu: trapezoid(line(mu + kT * x) * kernel, x), 0.0, w)
hot_big, hot_small = recover(hot_peak, hot_width)
bias_mean = quad(line, -bias_uV / 2, bias_uV / 2)[0] / bias_uV
bohr_mag = const.physical_constants["Bohr magneton"][0]
spacing = g_hole * bohr_mag * field_T / const.e * 1e6
virtual = sum(0.5 - np.arctan(2 * n * spacing / w) / np.pi
              for n in (1, 2, 3))
second_hole = 3 * w / (2 * np.pi * repulsion_meV * 1e3)
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier_eV * const.e)
kappa = kappa / const.hbar * 1e-9
tunnel_est = barrier_eV * 1e6 * np.exp(-2 * kappa * dist_nm)
coup_drift = kappa * dist_nm / barrier_eV * w * 1e-6
offset_nm = np.log(big / small) / (4 * kappa)
cond_uS = const.e**2 / const.h * T0 * 1e6

print(f"Input peak transmission T0: {T0:.2f} (no unit)")
print(f"Input full width w: {w:.1f} micro-eV")
print(f"Square root of 1-T0: {np.sqrt(1-T0):.3f} (no unit)")
print(f"Product of couplings: {T0*w**2/4:.1f} micro-eV^2")
print(f"Larger coupling: {big:.2f} micro-eV = {big*1e-6:.2e} eV")
print(f"Smaller coupling: {small:.2f} micro-eV = {small*1e-6:.2e} eV")
print(f"Peak conductance at zero temperature: {cond_uS:.2f} microsiemens")
print(f"Largest T change on exchange (identical chains): {swap_diff:.1e} (no unit)")
print(f"Occupation, left fills, left larger: {occ_a:.3f} (no unit)")
print(f"Occupation, left fills, left smaller: {occ_b:.3f} (no unit)")
print(f"Assumed change of T0: {d_height:.2f} (no unit)")
print(f"Resulting change of each coupling: {shift:.3f} micro-eV")
print(f"Rough barrier height: {barrier_eV:.3f} eV")
print(f"Rough hole mass: {mass_ratio:.1f} electron masses")
print(f"Rough distance to each contact: {dist_nm:.1f} nm")
print(f"Decay constant in barrier: {kappa:.3f} 1/nm")
print(f"Rough tunnel coupling estimate: {tunnel_est:.0f} micro-eV")
print(f"Rough displacement from centre: {offset_nm:.2f} nm")
print(f"Coupling change across w: {100*coup_drift:.2f} percent")
print(f"Temperature: {temp_K:.3f} K")
print(f"Thermal energy kT: {kT:.3f} micro-eV")
print(f"Thermally smeared peak: {hot_peak:.4f} (no unit)")
print(f"Thermally smeared width: {hot_width:.2f} micro-eV")
print(f"Larger coupling from smeared peak: {hot_big:.2f} micro-eV")
print(f"Smaller coupling from smeared peak: {hot_small:.2f} micro-eV")
print(f"Bias: {bias_uV:.1f} microvolt")
print(f"Peak I/V loss, symmetric bias: {100*(1-bias_mean/T0):.2f} percent")
print(f"Magnetic field: {field_T:.1f} T")
print(f"Rough hole g factor: {g_hole:.1f} (no unit)")
print(f"Sublevel spacing: {spacing:.0f} micro-eV")
print(f"Virtual occupation of other sublevels: {100*virtual:.1f} percent")
print(f"Interference amplitude ratio: {100*w/(2*spacing):.1f} percent")
print(f"Rough hole repulsion: {repulsion_meV:.0f} meV")
print(f"Second-hole admixture: {100*second_hole:.2f} percent")
print("tests ok")
```

Printed output:

```
Input peak transmission T0: 0.64 (no unit)
Input full width w: 50.0 micro-eV
Square root of 1-T0: 0.600 (no unit)
Product of couplings: 400.0 micro-eV^2
Larger coupling: 40.00 micro-eV = 4.00e-05 eV
Smaller coupling: 10.00 micro-eV = 1.00e-05 eV
Peak conductance at zero temperature: 24.79 microsiemens
Largest T change on exchange (identical chains): 6.7e-16 (no unit)
Occupation, left fills, left larger: 0.800 (no unit)
Occupation, left fills, left smaller: 0.200 (no unit)
Assumed change of T0: 0.01 (no unit)
Resulting change of each coupling: 0.208 micro-eV
Rough barrier height: 0.045 eV
Rough hole mass: 0.3 electron masses
Rough distance to each contact: 6.0 nm
Decay constant in barrier: 0.595 1/nm
Rough tunnel coupling estimate: 36 micro-eV
Rough displacement from centre: 0.58 nm
Coupling change across w: 0.40 percent
Temperature: 0.020 K
Thermal energy kT: 1.723 micro-eV
Thermally smeared peak: 0.6306 (no unit)
Thermally smeared width: 51.13 micro-eV
Larger coupling from smeared peak: 41.10 micro-eV
Smaller coupling from smeared peak: 10.03 micro-eV
Bias: 5.0 microvolt
Peak I/V loss, symmetric bias: 0.33 percent
Magnetic field: 10.0 T
Rough hole g factor: 1.0 (no unit)
Sublevel spacing: 579 micro-eV
Virtual occupation of other sublevels: 2.5 percent
Interference amplitude ratio: 4.3 percent
Rough hole repulsion: 40 meV
Second-hole admixture: 0.06 percent
tests ok
```
